# The 111 diffraction angle of orthorhombic hafnia: a numerical check

```python
# Result under test: an orthorhombic cell with edges a, b, c has 111 spacing
#   d = (1/a^2 + 1/b^2 + 1/c^2)^(-1/2)
# and its first-order reflection lies at two_theta = 2 arcsin(lambda / (2 d)).
# For 5.24, 5.06, 5.04 angstrom and copper K-alpha this is near 30.3 degrees.
# Lengths are in angstrom. Angles, shifts and widths are in degrees, except theta,
# beta, omega, omega_inside, exit_inside, exit_outside and phases, in radians.
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

edges = np.array([5.24, 5.06, 5.04])
table = constants.physical_constants
x_unit_name = next(k for k in ("Copper x unit", "Cu x unit") if k in table)
lam1 = 1537.400 * table[x_unit_name][0] * 1e10   # K-alpha1, defines the x unit
lam2 = 1.5444                                    # K-alpha2, tabulated input
lam_mean = (2 * lam1 + lam2) / 3


def spacing_111(lengths):
    return 1 / np.sqrt(np.sum(1 / np.asarray(lengths) ** 2))


def two_theta_deg(d, lam):
    return np.degrees(2 * np.arcsin(lam / (2 * d)))


d = spacing_111(edges)
angle1 = two_theta_deg(d, lam1)
angle2 = two_theta_deg(d, lam2)
angle_mean = two_theta_deg(d, lam_mean)
theta = np.radians(angle1) / 2

# Spacing from geometry: distance of the origin from a plane through three points
p, q, r = np.diag(edges)
normal = np.cross(q - p, r - p)
d_geometry = abs(normal @ p) / np.linalg.norm(normal)
assert abs(d_geometry - d) < 1e-10
assert abs(angle1 - 30.3) < 0.05 and abs(angle_mean - 30.3) < 0.05

# Hafnium sites of the polar cell (space group Pca2_1), rough fractional x and y
x, y = 0.03, 0.27
sites = np.array([[x, y, 0], [-x, -y, 0.5], [x + 0.5, -y, 0], [0.5 - x, y, 0.5]])
site_sum = abs(np.sum(np.exp(2j * np.pi * sites.sum(axis=1))))
assert 3.5 < site_sum <= 4

# Powder pattern from all pair distances in a crystallite of n_cell^3 cells.
# Each cell difference occurs (n - |i|)(n - |j|)(n - |k|) times.
n_cell = 20
steps = np.arange(-n_cell + 1, n_cell)
i, j, k = np.meshgrid(steps, steps, steps, indexing="ij")
shifts = np.column_stack([i.ravel(), j.ravel(), k.ravel()])
counts = np.prod(n_cell - np.abs(shifts), axis=1).astype(float)
distances, weights = [], []
for s in sites:
    for t in sites:
        distances.append(np.linalg.norm((shifts + s - t) * edges, axis=1))
        weights.append(counts)
distances, weights = np.concatenate(distances), np.concatenate(weights)
scan_deg = np.linspace(29.8, 30.8, 41)
pattern = []
for angle in scan_deg:
    wave_transfer = 4 * np.pi * np.sin(np.radians(angle) / 2) / lam1
    pattern.append(weights @ np.sinc(wave_transfer * distances / np.pi))
pattern = np.array(pattern)
top = int(np.argmax(pattern))
assert 0 < top < len(scan_deg) - 1
left, mid, right = pattern[top - 1:top + 2]
step_deg = scan_deg[1] - scan_deg[0]
peak_pairs = scan_deg[top] + 0.5 * step_deg * (left - right) / (left - 2 * mid + right)
# at this crystallite size the maximum moves by a few thousandths of a degree
assert abs(peak_pairs - angle1) < 0.03

# Sensitivity formula against recomputed angles
strain = 0.005
strain_shift = two_theta_deg(d * (1 + strain), lam1) - angle1
strain_formula = -np.degrees(2 * np.tan(theta) * strain)
assert abs(strain_shift / strain_formula - 1) < 0.02   # neglected term is second order in strain
angle_low = two_theta_deg(spacing_111(edges + 0.005), lam1)
angle_high = two_theta_deg(spacing_111(edges - 0.005), lam1)
expansion, heating = 6e-6, 100.0                       # rough value per K; K
heat_shift = two_theta_deg(d * (1 + expansion * heating), lam1) - angle1

# Size broadening: explicit sum of waves from a finite stack of planes
n_planes = 34
thickness = n_planes * d


def stack(angle_deg, lam):
    phase = 4 * np.pi * d * np.sin(np.radians(angle_deg) / 2) / lam
    return abs(np.sum(np.exp(1j * phase * np.arange(n_planes)))) ** 2 / n_planes ** 2


def above_half(angle_deg):
    return stack(angle_deg, lam1) - 0.5


width = brentq(above_half, angle1, angle1 + 0.8) - brentq(above_half, angle1 - 0.8, angle1)
half_point = brentq(lambda u: (np.sin(u) / u) ** 2 - 0.5, 1.0, 2.0)
shape_factor = 2 * half_point / np.pi
width_formula = np.degrees(shape_factor * lam1 / (thickness * np.cos(theta)))
assert abs(width / width_formula - 1) < 0.01

# The unresolved doublet, intensities 2:1, peaks at the mean wavelength
doublet = minimize_scalar(lambda g: -2 * stack(g, lam1) - stack(g, lam2),
                          bounds=(30.0, 30.6), method="bounded",
                          options={"xatol": 1e-7})
assert abs(doublet.x - angle_mean) < 0.003
assert angle2 - angle1 < 0.2 * width

# Refraction at grazing incidence; all electrons of 4 HfO2 per cell, no absorption
electron_density = 4 * (72 + 2 * 8) / np.prod(edges)
r_e = table["classical electron radius"][0] * 1e10
delta = r_e * lam1 ** 2 * electron_density / (2 * np.pi)
critical_deg = np.degrees(np.sqrt(2 * delta))


def grazing_shift(omega_deg):
    omega, index = np.radians(omega_deg), 1 - delta
    omega_inside = np.arccos(np.cos(omega) / index)
    exit_inside = 2 * np.arcsin(lam1 / (2 * d * index)) - omega_inside
    exit_outside = np.arccos(index * np.cos(exit_inside))
    return np.degrees(omega + exit_outside) - angle1


def grazing_formula(omega_deg):
    omega = np.radians(omega_deg)
    return np.degrees(omega - np.sqrt(omega ** 2 - 2 * delta))


for omega_deg in (0.5, 1.0):
    # the short formula omits refraction at exit, a few thousandths of a degree
    assert abs(grazing_shift(omega_deg) - grazing_formula(omega_deg)) < 0.008

# Comparison phases with rough cells, spacing from the reciprocal basis
def general_spacing(lengths, beta_deg, hkl):
    a, b, c = lengths
    beta = np.radians(beta_deg)
    basis = np.array([[a, 0, 0], [0, b, 0], [c * np.cos(beta), 0, c * np.sin(beta)]])
    return 1 / np.linalg.norm(np.linalg.inv(basis) @ np.array(hkl))


tet_cell = (5.06, 5.06, 5.20)
mono_cell, mono_beta = (5.12, 5.17, 5.29), 99.2
assert abs(general_spacing(edges, 90.0, (1, 1, 1)) - d) < 1e-10
tet = two_theta_deg(general_spacing(tet_cell, 90.0, (1, 1, 1)), lam1)
mono_minus = two_theta_deg(general_spacing(mono_cell, mono_beta, (-1, 1, 1)), lam1)
mono_plus = two_theta_deg(general_spacing(mono_cell, mono_beta, (1, 1, 1)), lam1)
assert abs(tet - angle1) < 0.1 * width
assert mono_minus < angle1 - width and mono_plus > angle1 + width

print("cell edges a, b, c (angstrom):", *[f"{e:.2f}" for e in edges])
print("1/a^2, 1/b^2, 1/c^2 (1/angstrom^2):", *[f"{1 / e ** 2:.6f}" for e in edges])
print(f"sum of reciprocal squares (1/angstrom^2): {np.sum(1 / edges ** 2):.6f}")
print(f"spacing d111 (angstrom): {d:.4f}")
print(f"spacing from plane through three points (angstrom): {d_geometry:.4f}")
print(f"K-alpha1 wavelength (angstrom): {lam1:.5f}")
print(f"K-alpha2 wavelength, input (angstrom): {lam2:.4f}")
print(f"weighted mean wavelength (angstrom): {lam_mean:.5f}")
print(f"sin(theta), K-alpha1: {np.sin(theta):.5f}")
print(f"theta, K-alpha1 (degree): {np.degrees(theta):.3f}")
print(f"two-theta, K-alpha1 (degree): {angle1:.3f}")
print(f"two-theta, K-alpha1 (radian): {2 * theta:.4f}")
print(f"sin(theta), mean wavelength: {lam_mean / (2 * d):.5f}")
print(f"two-theta, mean wavelength (degree): {angle_mean:.3f}")
print(f"two-theta, K-alpha2 (degree): {angle2:.3f}")
print(f"doublet separation (degree): {angle2 - angle1:.3f}")
print(f"maximum of summed doublet (degree): {doublet.x:.3f}")
print(f"rough hafnium fractional x, y: {x:.2f} {y:.2f}")
print(f"modulus of hafnium site sum for 111 (at most 4): {site_sum:.3f}")
print(f"cells along each edge in pair-distance test: {n_cell}")
print(f"maximum of pair-distance pattern (degree): {peak_pairs:.3f}")
print(f"two-theta, all edges +0.005 angstrom (degree): {angle_low:.3f}")
print(f"two-theta, all edges -0.005 angstrom (degree): {angle_high:.3f}")
print(f"assumed spacing strain (percent): {100 * strain:.1f}")
print(f"strain shift, recomputed (degree): {strain_shift:.3f}")
print(f"strain shift, formula (degree): {strain_formula:.3f}")
print(f"rough expansion coefficient (1/K): {expansion:.0e}")
print(f"shift on heating by {heating:.0f} K (degree): {heat_shift:.3f}")
print(f"planes in stack: {n_planes}")
print(f"stack thickness (nm): {thickness / 10:.2f}")
print(f"shape factor K: {shape_factor:.4f}")
print(f"peak width from wave sum (degree): {width:.3f}")
print(f"peak width from formula (degree): {width_formula:.3f}")
print(f"electron density (1/angstrom^3): {electron_density:.3f}")
print(f"refractive decrement delta: {delta:.2e}")
print(f"critical angle (degree): {critical_deg:.3f}")
for omega_deg in (0.5, 1.0):
    print(f"shift at incidence {omega_deg:.1f} degree, full and short formula (degree): "
          f"{grazing_shift(omega_deg):.3f} {grazing_formula(omega_deg):.3f}")
print("rough tetragonal cell (angstrom):", *[f"{e:.2f}" for e in tet_cell])
print(f"tetragonal two-theta, same indexing (degree): {tet:.3f}")
print("rough monoclinic cell (angstrom):", *[f"{e:.2f}" for e in mono_cell])
print(f"rough monoclinic angle beta (degree): {mono_beta:.1f}")
print(f"monoclinic -111 two-theta (degree): {mono_minus:.1f}")
print(f"monoclinic 111 two-theta (degree): {mono_plus:.1f}")
print("done: every assertion held")
```

Output:

```
cell edges a, b, c (angstrom): 5.24 5.06 5.04
1/a^2, 1/b^2, 1/c^2 (1/angstrom^2): 0.036420 0.039057 0.039368
sum of reciprocal squares (1/angstrom^2): 0.114844
spacing d111 (angstrom): 2.9508
spacing from plane through three points (angstrom): 2.9508
K-alpha1 wavelength (angstrom): 1.54059
K-alpha2 wavelength, input (angstrom): 1.5444
weighted mean wavelength (angstrom): 1.54186
sin(theta), K-alpha1: 0.26104
theta, K-alpha1 (degree): 15.132
two-theta, K-alpha1 (degree): 30.264
two-theta, K-alpha1 (radian): 0.5282
sin(theta), mean wavelength: 0.26126
two-theta, mean wavelength (degree): 30.290
two-theta, K-alpha2 (degree): 30.341
doublet separation (degree): 0.077
maximum of summed doublet (degree): 30.289
rough hafnium fractional x, y: 0.03 0.27
modulus of hafnium site sum for 111 (at most 4): 3.898
cells along each edge in pair-distance test: 20
maximum of pair-distance pattern (degree): 30.260
two-theta, all edges +0.005 angstrom (degree): 30.234
two-theta, all edges -0.005 angstrom (degree): 30.294
assumed spacing strain (percent): 0.5
strain shift, recomputed (degree): -0.154
strain shift, formula (degree): -0.155
rough expansion coefficient (1/K): 6e-06
shift on heating by 100 K (degree): -0.019
planes in stack: 34
stack thickness (nm): 10.03
shape factor K: 0.8859
peak width from wave sum (degree): 0.808
peak width from formula (degree): 0.807
electron density (1/angstrom^3): 2.634
refractive decrement delta: 2.80e-05
critical angle (degree): 0.429
shift at incidence 0.5 degree, full and short formula (degree): 0.247 0.243
shift at incidence 1.0 degree, full and short formula (degree): 0.100 0.097
rough tetragonal cell (angstrom): 5.06 5.06 5.20
tetragonal two-theta, same indexing (degree): 30.298
rough monoclinic cell (angstrom): 5.12 5.17 5.29
rough monoclinic angle beta (degree): 99.2
monoclinic -111 two-theta (degree): 28.4
monoclinic 111 two-theta (degree): 31.7
done: every assertion held
```
